# Why tension favours extended stacking faults in (001) cubic films: a numerical check

```python
"""Why tensile (001) cubic films favour extended stacking faults.

Result under test: the 90-degree Shockley partial feels twice the misfit force of
the 30-degree partial; stacking makes it lead in tension and trail in compression.
In a film with the silicon-like inputs below, at 1 to 2 % misfit, this lets a lone
90-degree partial with its fault come first in tension, while complete dislocations
come first in compression.

Symbols: a lattice constant, s biaxial stress, gamma fault energy, h film thickness,
length = glide-plane distance from surface to interface, p and q = distances from the surface
along the glide plane, r0 core cutoff, w partial separation.
Units: nm, GPa; hence GPa nm = N/m = J/m^2 and GPa nm^2 = nN (energy per length).
"""
import itertools
import numpy as np
from scipy import constants
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq, minimize_scalar

# ---------- rough silicon-like inputs ----------
a = 0.543
c11, c12, c44 = 166.0, 64.0, 80.0
gamma0 = 0.060
core0 = 0.20
misfit = 0.015
surface_energy = 1.0
growth_T = 900.0
to_eV_per_nm = 1e-18 / constants.e

# ---------- stacking: which first slips are allowed, on all four planes ----------
grid = np.array([v for v in itertools.product(range(-5, 6), repeat=3)
                 if sum(v) % 2 == 0]) / 2.0
tau_basis = np.array([0.25, 0.25, 0.25])
diamond = np.vstack([grid, grid + tau_basis])
d111 = 1 / np.sqrt(3)


def closest_across_cut(points, normal, cut, slip):
    """Smallest distance between slipped upper half and fixed lower half (units of a)."""
    height = points @ normal
    upper = points[(height > cut) & (np.linalg.norm(points, axis=1) < 1.2)] + slip
    lower = points[height < cut]
    return np.linalg.norm(upper[:, None] - lower[None], axis=2).min()


shockley = [np.array(v) for v in itertools.product((-2, -1, 1, 2), repeat=3)
            if sorted(map(abs, v)) == [1, 1, 2]]
for nx, ny in itertools.product((1, -1), repeat=2):
    n_int = np.array([nx, ny, 1])
    normal = n_int / np.sqrt(3)
    in_plane = [v for v in shockley if v @ n_int == 0]
    assert len(in_plane) == 6
    offset = (normal @ tau_basis) % d111
    glide_cut = offset / 2 if offset < d111 / 2 else (offset + d111) / 2
    allowed_sets = []
    for points, cut, bond in ((grid, d111 / 2, 1 / np.sqrt(2)),
                              (diamond, glide_cut, np.sqrt(3) / 4)):
        gaps = [closest_across_cut(points, normal, cut, v / 6) for v in in_plane]
        allowed_sets.append([tuple(v) for v, g in zip(in_plane, gaps)
                             if g > 0.99 * bond])
        if points is grid:
            gap_fcc = (max(gaps), min(gaps))
        else:
            gap_dia = (max(gaps), min(gaps))
    assert allowed_sets[0] == allowed_sets[1] and len(allowed_sets[0]) == 3
    allowed = [np.array(v) for v in allowed_sets[0]]
    work = [int(v[:2] @ n_int[:2]) for v in allowed]
    assert sorted(work) == [-1, -1, 2]
    lead90 = allowed[work.index(2)]
    assert lead90 @ np.cross(n_int, [0, 0, 1]) == 0      # pure edge
    if (nx, ny) == (1, 1):
        work_111 = sorted(work)
    for v, u in itertools.permutations(allowed, 2):      # second slip is minus u
        total = (v - u) / 3.0                            # in units of a/2
        assert np.allclose(total, np.round(total)) and round(total.sum()) % 2 == 0

# ---------- partials on (111), line [1-10] ----------
line = np.array([1, -1, 0]) / np.sqrt(2)
edge = np.array([1, 1, -2]) / np.sqrt(6)
norm = np.array([1, 1, 1]) / np.sqrt(3)
sin_phi = np.sqrt(2 / 3)


def make_partial(vector):
    b = a * np.array(vector) / 6
    return dict(b=b, be=b @ edge, bs=b @ line, bz=abs(b[2]),
                schmid=b @ np.diag([1, 1, 0]) @ norm)


p90, p30 = make_partial([1, 1, -2]), make_partial([2, -1, -1])
assert np.isclose(p90['schmid'], a / (3 * np.sqrt(3)))
assert np.isclose(p90['schmid'], 2 * p30['schmid'])
for part in (p90, p30):   # force times slipped length = stress * misfit part of b * h
    misfit_part = part['b'] @ np.array([1, 1, 0]) / np.sqrt(2)
    assert np.isclose(part['schmid'] / sin_phi, misfit_part)

# ---------- elasticity ----------


def stiffness(k11, k12, k44):
    d = np.eye(3)
    c = k12 * np.einsum('ij,kl->ijkl', d, d)
    c += k44 * (np.einsum('ik,jl->ijkl', d, d) + np.einsum('il,jk->ijkl', d, d))
    for i in range(3):
        c[i, i, i, i] += k11 - k12 - 2 * k44
    return c


def line_energy_factors(c, count):
    """Angular integral for edge and screw log-energy factors of the <110> line."""
    total = np.zeros((3, 3))
    for angle in 2 * np.pi * np.arange(count) / count:
        m = np.cos(angle) * edge + np.sin(angle) * norm
        k = -np.sin(angle) * edge + np.cos(angle) * norm
        mm = np.einsum('i,ijkl,l->jk', m, c, m)
        mk = np.einsum('i,ijkl,l->jk', m, c, k)
        kk = np.einsum('i,ijkl,l->jk', k, c, k)
        total += mm - mk @ np.linalg.solve(kk, mk.T)
    total *= 2 * np.pi / count / (8 * np.pi**2)
    return edge @ total @ edge, line @ total @ line


shear = (c11 - c12 + 3 * c44) / 5
bulk = (c11 + 2 * c12) / 3
nu = (3 * bulk - 2 * shear) / (2 * (3 * bulk + shear))
edge_c = shear / (4 * np.pi * (1 - nu))
screw_c = shear / (4 * np.pi)
lam = bulk - 2 * shear / 3
iso = line_energy_factors(stiffness(lam + 2 * shear, lam, shear), 64)
assert np.allclose(iso, (edge_c, screw_c), rtol=1e-9)
aniso_coarse = line_energy_factors(stiffness(c11, c12, c44), 64)
aniso = line_energy_factors(stiffness(c11, c12, c44), 128)
aniso_shift = max(abs(x / y - 1) for x, y in zip(aniso_coarse, aniso))
assert aniso_shift < 1e-5

biaxial = c11 + c12 - 2 * c12**2 / c11
c_cubic = stiffness(c11, c12, c44)
ez = brentq(lambda e: np.einsum('ijkl,kl->ij', c_cubic, np.diag([1, 1, e]))[2, 2], -3, 3)
film_stress = np.einsum('ijkl,kl->ij', c_cubic, np.diag([1, 1, ez]))
assert np.isclose(film_stress[0, 0], biaxial) and np.isclose(film_stress[1, 1], biaxial)

# ---------- half-space interaction: closed form against the stress field ----------


def shape(p, q):
    r2 = p * p + q * q + 2 * p * q / 3
    return (2 * np.log(np.sqrt(r2) / abs(p - q))
            + 2 * p * q * (4 / (9 * r2) - 64 * p * q / (27 * r2**2)))


direction = np.exp(-1j * np.arcsin(sin_phi))     # body is Im z < 0
source = 3.0
z0 = source * direction
g = -1j * edge_c * direction                     # unit Burgers vector along glide line


def potentials(z):
    """Phi, its derivative and Psi for an edge dislocation below a free surface."""
    r, s = z - z0, z - np.conj(z0)
    gc, depth2 = np.conj(g), z0 - np.conj(z0)
    phi1 = -(g / s + gc * depth2 / s**2)
    dphi1 = g / s**2 + 2 * gc * depth2 / s**3
    psi1 = -gc / s - phi1 - z * dphi1
    return (g / r + phi1, -g / r**2 + dphi1,
            gc / r + g * np.conj(z0) / r**2 + psi1)


xs = np.linspace(-9, 9, 37) + 0j
f, df, psi = potentials(xs)
assert np.max(abs(f + np.conj(f) + np.conj(xs) * df + psi)) < 1e-11 * edge_c
angles = 2 * np.pi * np.arange(400) / 400
circle = z0 + 0.5 * np.exp(1j * angles)
dz = 0.5j * np.exp(1j * angles) * 2 * np.pi / 400
f, df, psi = potentials(circle)
jump = np.sum((3 - 4 * nu) * f * dz - np.conj(f) * dz - circle * np.conj(df * dz)
              - np.conj(psi * dz)) / (2 * shear)
assert abs(jump - direction) < 1e-9


def glide_stress(q):
    z = q * direction
    _, df_, psi_ = potentials(z)
    return (direction**2 * (np.conj(z) * df_ + psi_)).imag


for q in (0.4, 1.5, 2.7):
    assert np.isclose(-quad(glide_stress, 0, q)[0], edge_c * shape(q, source), rtol=1e-7)
assert np.isclose(shape(5, 5 + 1e-5) / 2, np.log(2 * 5 * sin_phi / 1e-5) - 1 / 6, atol=1e-4)

# ---------- film energies ----------
base = dict(ec=edge_c, sc=screw_c, gamma=gamma0, r0=core0, step=0.0)


def self_energy(part, p, m):
    log = np.log(2 * p * sin_phi / m['r0'])
    return m['ec'] * part['be']**2 * (log - 1 / 6) + m['sc'] * part['bs']**2 * log


def pair_energy(lead, trail, p, q, length, strain, m):
    s = biaxial * strain
    return (self_energy(lead, p, m) + self_energy(trail, q, m)
            + m['ec'] * lead['be'] * trail['be'] * shape(p, q) + m['gamma'] * (p - q)
            - s * lead['schmid'] * np.minimum(p, length)
            - s * trail['schmid'] * np.minimum(q, length)
            + m['step'] * (lead['bz'] + trail['bz']))


def lone(lead, h, strain, m):
    length = h / sin_phi
    return (self_energy(lead, length, m) + m['step'] * lead['bz']
            + (m['gamma'] - biaxial * strain * lead['schmid']) * length)


def complete(lead, trail, h, strain, m):
    """Trailing partial at the interface, leader a distance w inside the substrate."""
    length = h / sin_phi
    best = minimize_scalar(lambda w: pair_energy(lead, trail, length + w, length,
                                                 length, strain, m),
                           bounds=(m['r0'], 40), method='bounded',
                           options=dict(xatol=1e-7))
    return best.fun, best.x


def onset_lone(lead, strain, m):
    if biaxial * strain * lead['schmid'] <= m['gamma']:
        return np.inf
    return brentq(lambda h: lone(lead, h, strain, m), 1, 1e5)


def onset_complete(lead, trail, strain, m):
    return brentq(lambda h: complete(lead, trail, h, strain, m)[0], 1, 1e4)


def window_end(lead, trail, strain, m):
    return brentq(lambda h: complete(lead, trail, h, strain, m)[0]
                  - lone(lead, h, strain, m), 1, 1e4)


def summary(strain, m):
    return (onset_lone(p90, strain, m), onset_complete(p90, p30, strain, m),
            window_end(p90, p30, strain, m),
            onset_lone(p30, strain, m), onset_complete(p30, p90, strain, m))


main = summary(misfit, base)
assert main[0] < main[1] < main[2]       # tension: lone 90-degree partial first
assert main[4] < main[3]                 # compression: complete dislocation first
widths = []
for lead, trail, h in ((p90, p30, main[2]), (p30, p90, main[4])):
    length = h / sin_phi
    energy, w = complete(lead, trail, h, misfit, base)
    widths.append(w)
    for dq in (-1e-3, 1e-3):             # trailing partial really rests at the interface
        assert pair_energy(lead, trail, length + w, length + dq, length,
                           misfit, base) > energy
faulted_threshold = gamma0 / (biaxial * p90['schmid'])
order_misfit = brentq(lambda e: onset_lone(p90, e, base)
                      - onset_complete(p90, p30, e, base), 1.02 * faulted_threshold, 0.02)


def entry_barrier(lead, trail, h):
    """First energy maximum met by a straight trailing partial entering the film."""
    length = h / sin_phi
    q = np.linspace(0.5, length - 0.5, 4000)
    e = pair_energy(lead, trail, length, q, length, misfit, base) - lone(lead, h, misfit, base)
    top = next(i for i in range(1, len(q) - 1) if e[i - 1] < e[i] >= e[i + 1])
    return e[top] * to_eV_per_nm, q[top] * sin_phi


h_entry = 10.0
barrier_t, depth_t = entry_barrier(p90, p30, h_entry)
barrier_c, depth_c = entry_barrier(p30, p90, h_entry)
assert barrier_t > barrier_c

# ---------- ribbon in bulk: formula against overdamped motion ----------
repulsion = 2 * edge_c * p90['be'] * p30['be']


def ribbon(strain):
    """Steady width of a gliding pair whose partials are equally mobile.

    Signed strain, positive in tension; infinite above the tensile limit.
    Unequal mobilities change the effect of stress on the width, and the limit.
    """
    rest = gamma0 - biaxial * strain * (p90['schmid'] - p30['schmid']) / 2
    return repulsion / rest if rest > 0 else np.inf


def moving_width(strain, times):
    lead, trail = (p90, p30) if strain > 0 else (p30, p90)
    s = biaxial * abs(strain)

    def velocity(t, x):
        push = repulsion / (x[0] - x[1]) - gamma0
        return [s * lead['schmid'] + push, s * trail['schmid'] - push]
    sol = solve_ivp(velocity, (0, times[-1]), [4.0, 0.0], t_eval=times,
                    method='LSODA', rtol=1e-9, atol=1e-9)
    return sol.y[0] - sol.y[1]


half = misfit / 2.5
for strain in (half, -half, -misfit):
    assert np.isclose(moving_width(strain, [2000, 5000])[-1], ribbon(strain), rtol=1e-4)
split_stress = 12 * np.sqrt(3) * gamma0 / a
split_misfit = split_stress / biaxial
assert np.isfinite(ribbon(0.999 * split_misfit)) and np.isinf(ribbon(1.001 * split_misfit))
run = moving_width(misfit, [2000, 4000])
assert misfit > split_misfit and run[1] - run[0] > 10

# ---------- output ----------
s = biaxial * misfit
print(f"inputs (rough Si): a = {a} nm; C11, C12, C44 = {c11:.0f}, {c12:.0f}, {c44:.0f} GPa")
print(f"fault energy = {gamma0:.3f} J/m2; core cutoff = {core0:.2f} nm; misfit = {100*misfit:.1f} %")
print(f"averaged shear modulus = {shear:.1f} GPa; Poisson ratio = {nu:.3f}")
print(f"biaxial modulus = {biaxial:.1f} GPa; film stress = {s:.2f} GPa")
print(f"allowed first slips on (111), work in a*s/(6 sqrt3): {work_111}")
print(f"closest atoms across cut, fcc: allowed {gap_fcc[0]:.3f} a, forbidden {gap_fcc[1]:.3f} a")
print(f"closest atoms across cut, diamond: allowed {gap_dia[0]:.3f} a, forbidden {gap_dia[1]:.3f} a")
print(f"misfit force on 90-degree partial = {s*p90['schmid']:.3f} N/m")
print(f"misfit force on 30-degree partial = {s*p30['schmid']:.3f} N/m")
print(f"repulsion constant K = {repulsion:.3f} nN")
print(f"bulk ribbon width, no stress = {ribbon(0):.2f} nm")
print(f"bulk ribbon width, {100*half:.1f} % tension = {ribbon(half):.2f} nm")
print(f"bulk ribbon width, {100*half:.1f} % compression = {ribbon(-half):.2f} nm")
print(f"bulk ribbon width, {100*misfit:.1f} % compression = {ribbon(-misfit):.2f} nm")
print(f"tensile stress for unlimited splitting, equal mobilities = {split_stress:.2f} GPa (misfit {100*split_misfit:.2f} %)")
print("film onset thicknesses in nm:")
print("  T1 lone 90 | T2 complete | T3 end of fault window | C1 lone 30 | C2 complete")
print("  (T tension, C compression)")


def show(label, values):
    print(f"  {label:32s}" + " ".join(f"{v:7.2f}" for v in values))


show(f"misfit {100*misfit:.1f} %, base", main)
for e in (0.010, 0.020):
    row = summary(e, base)
    assert row[4] < row[3]
    show(f"misfit {100*e:.1f} %", row)
for label, change in (("fault energy 0.050 J/m2", dict(gamma=0.050)),
                      ("fault energy 0.070 J/m2", dict(gamma=0.070)),
                      ("core cutoff 0.10 nm", dict(r0=0.10)),
                      ("core cutoff 0.40 nm", dict(r0=0.40)),
                      ("anisotropic line energy", dict(ec=aniso[0], sc=aniso[1])),
                      ("surface step at 1 J/m2", dict(step=surface_energy))):
    show(label, summary(misfit, {**base, **change}))
print(f"leader's distance into substrate at T3 = {widths[0]:.2f} nm; at C2 = {widths[1]:.2f} nm")
print(f"misfit where 90-degree force equals fault energy = {100*faulted_threshold:.2f} %")
print(f"misfit above which lone 90-degree partial comes first = {100*order_misfit:.2f} %")
print(f"trailing-partial entry barrier, h = {h_entry:.0f} nm, tension = {barrier_t:.2f} eV/nm at depth {depth_t:.2f} nm")
print(f"trailing-partial entry barrier, h = {h_entry:.0f} nm, compression = {barrier_c:.2f} eV/nm at depth {depth_c:.2f} nm")
print(f"thermal energy at {growth_T:.0f} K = {constants.k*growth_T/constants.e:.4f} eV")
print(f"anisotropic/isotropic line factor: edge {aniso[0]/edge_c:.3f}, screw {aniso[1]/screw_c:.3f}")
print(f"their relative shift from 64 to 128 angles = {aniso_shift:.1e}")
print("done: every assertion held")
```

Printed output:

```
inputs (rough Si): a = 0.543 nm; C11, C12, C44 = 166, 64, 80 GPa
fault energy = 0.060 J/m2; core cutoff = 0.20 nm; misfit = 1.5 %
averaged shear modulus = 68.4 GPa; Poisson ratio = 0.217
biaxial modulus = 180.7 GPa; film stress = 2.71 GPa
allowed first slips on (111), work in a*s/(6 sqrt3): [-1, -1, 2]
closest atoms across cut, fcc: allowed 0.707 a, forbidden 0.577 a
closest atoms across cut, diamond: allowed 0.433 a, forbidden 0.144 a
misfit force on 90-degree partial = 0.283 N/m
misfit force on 30-degree partial = 0.142 N/m
repulsion constant K = 0.342 nN
bulk ribbon width, no stress = 5.69 nm
bulk ribbon width, 0.6 % tension = 10.78 nm
bulk ribbon width, 0.6 % compression = 3.87 nm
bulk ribbon width, 1.5 % compression = 2.61 nm
tensile stress for unlimited splitting, equal mobilities = 2.30 GPa (misfit 1.27 %)
film onset thicknesses in nm:
  T1 lone 90 | T2 complete | T3 end of fault window | C1 lone 30 | C2 complete
  (T tension, C compression)
  misfit 1.5 %, base                 4.57    6.42    8.55   14.00    6.37
  misfit 1.0 %                       9.50   10.89   12.07   40.42   10.84
  misfit 2.0 %                       2.77    4.38    6.50    7.81    4.33
  fault energy 0.050 J/m2            4.30    6.34    8.93   12.10    6.29
  fault energy 0.070 J/m2            4.86    6.49    8.18   16.49    6.45
  core cutoff 0.10 nm                5.71    7.50    9.58   16.45    7.46
  core cutoff 0.40 nm                3.29    5.28    7.49   11.44    5.23
  anisotropic line energy            4.47    6.19    8.16   13.10    6.13
  surface step at 1 J/m2             5.45    7.10    9.02   15.13    7.05
leader's distance into substrate at T3 = 3.35 nm; at C2 = 3.13 nm
misfit where 90-degree force equals fault energy = 0.32 %
misfit above which lone 90-degree partial comes first = 0.82 %
trailing-partial entry barrier, h = 10 nm, tension = 2.94 eV/nm at depth 1.45 nm
trailing-partial entry barrier, h = 10 nm, compression = 2.28 eV/nm at depth 0.93 nm
thermal energy at 900 K = 0.0776 eV
anisotropic/isotropic line factor: edge 0.985, screw 0.934
their relative shift from 64 to 128 angles = 1.0e-15
done: every assertion held
```
